# Choosing the domain length in Newton shooting for rotating-disc flow: a numerical check

```python
"""Newton shooting for the von Karman rotating-disc flow.

Result under test: on 0 <= x <= L the wall slopes p = (F'(0), G'(0)) follow
from Newton's method with a variational Jacobian J. With c = -H(infinity):
  truncation error of p decays as exp(-c L);
  J at the infinite-domain root tends to a constant matrix;
  Newton's quadratic error constant grows as L/c;
  J becomes singular at a real far-field miss close to -c/(2 L).
F, G, H are scaled radial, swirl and axial velocities; x is scaled height.
The far-field miss is J_limit (p - p_reference), read as a complex number.
Properties are constant, the disc is infinite and there is no forced flow.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq


def check_reduction():
    """Insert the similarity form into the cylindrical flow equations."""
    r, z, om, nu = sp.symbols("r z Omega nu", positive=True)
    f, g, h = [sp.Function(name)(z) for name in ("f", "g", "h")]
    k = sp.sqrt(om / nu)
    u, v, w = r * om * f, r * om * g, sp.sqrt(nu * om) * h

    def viscous(q):
        return nu * (sp.diff(q, r, 2) + sp.diff(q, r) / r - q / r**2
                     + sp.diff(q, z, 2))

    radial = u * sp.diff(u, r) + w * sp.diff(u, z) - v**2 / r - viscous(u)
    swirl = u * sp.diff(v, r) + w * sp.diff(v, z) + u * v / r - viscous(v)
    mass = sp.diff(u, r) + u / r + sp.diff(w, z)
    f1, g1, h1 = [sp.diff(q, z) / k for q in (f, g, h)]
    f2, g2 = [sp.diff(q, z, 2) / k**2 for q in (f, g)]
    assert sp.simplify(radial / (r * om**2) - (f*f - g*g + h*f1 - f2)) == 0
    assert sp.simplify(swirl / (r * om**2) - (2*f*g + h*g1 - g2)) == 0
    assert sp.simplify(mass / om - (2*f + h1)) == 0


def base_rhs(x, y):
    f, fp, g, gp, h = y
    return np.array([fp, f*f - g*g + h*fp, gp, 2*f*g + h*gp, -2*f])


def full_rhs(x, y):
    f, fp, g, gp, h = y[:5]
    a = np.array([[0, 1, 0, 0, 0],
                  [2*f, h, -2*g, 0, fp],
                  [0, 0, 0, 1, 0],
                  [2*g, 0, 2*f, h, gp],
                  [-2, 0, 0, 0, 0]])
    variation = a @ y[5:].reshape(5, 2)
    return np.concatenate((base_rhs(x, y[:5]), variation.ravel()))


OPTIONS = dict(method="DOP853", rtol=1e-12, atol=1e-13)


def trajectory(p, length, dense=False):
    start = [0.0, p[0], 1.0, p[1], 0.0]
    sol = solve_ivp(base_rhs, (0, length), start, dense_output=dense,
                    **OPTIONS)
    assert sol.success
    return sol


def shoot(p, length):
    """Return the end state and its derivatives with respect to p."""
    start = np.zeros(15)
    start[:5] = [0.0, p[0], 1.0, p[1], 0.0]
    start[5 + 2] = 1.0
    start[5 + 7] = 1.0
    sol = solve_ivp(full_rhs, (0, length), start, **OPTIONS)
    assert sol.success
    return sol.y[:5, -1], sol.y[5:, -1].reshape(5, 2)


def newton_step(p, length):
    end, var = shoot(p, length)
    residual = end[[0, 2]]
    return -np.linalg.solve(var[[0, 2]], residual), residual


def newton(p, length):
    p = np.array(p, dtype=float)
    history = []
    for _ in range(15):
        step, residual = newton_step(p, length)
        history.append((p.copy(), np.linalg.norm(residual)))
        p = p + step
        if np.linalg.norm(step) < 1e-10:
            return p, history
    raise AssertionError("Newton iteration did not converge")


check_reduction()

# Continuation from a short domain to a long reference domain.
guess = np.array([0.5, -0.6])
lengths = [4, 6, 8, 10, 12, 16, 20, 24, 30]
roots = {}
current = guess
for length in lengths:
    current, history = newton(current, length)
    roots[length] = current
    if length == lengths[0]:
        first_history = history
p_ref = roots[30]
end_ref, var_ref = shoot(p_ref, 30)
c = -end_ref[4]
j_limit = var_ref[[0, 2]]

# Variational Jacobian against central differences of plain trajectories.
h_p = 1e-5
j_fd = np.zeros((2, 2))
for col in range(2):
    dp = np.zeros(2)
    dp[col] = h_p
    upper = trajectory(p_ref + dp, 8).y[[0, 2], -1]
    lower = trajectory(p_ref - dp, 8).y[[0, 2], -1]
    j_fd[:, col] = (upper - lower) / (2 * h_p)
j_eight = shoot(p_ref, 8)[1][[0, 2]]
jac_error = np.max(np.abs(j_fd - j_eight))
assert jac_error < 1e-5

# Collocation solves the same finite-domain problem without shooting.
mesh = np.linspace(0, 12, 240)
decay = np.exp(-mesh)
trial = np.array([0.5*mesh*decay, 0.5*(1 - mesh)*decay, decay, -decay,
                  -0.9*(1 - decay)])
colloc = solve_bvp(base_rhs, lambda a, b: np.array(
    [a[0], a[2] - 1, a[4], b[0], b[2]]), mesh, trial,
    tol=1e-8, max_nodes=20000)
assert colloc.success
colloc_error = np.max(np.abs(colloc.y[[1, 3], 0] - roots[12]))
assert colloc_error < 1e-6

# Derivative of the root with respect to domain length.
end8, var8 = shoot(roots[8], 8)
dp_dl = -np.linalg.solve(var8[[0, 2]], end8[[1, 3]])
h_l = 0.02
dp_fd = (newton(roots[8], 8 + h_l)[0]
         - newton(roots[8], 8 - h_l)[0]) / (2 * h_l)
assert np.linalg.norm(dp_dl - dp_fd) < 1e-3 * np.linalg.norm(dp_fd)

# Exponential truncation law, then a prediction at an unused length.
errors = {q: np.linalg.norm(roots[q] - p_ref) for q in lengths[:-1]}
rate = np.log(errors[12] / errors[16]) / 4
assert abs(rate / c - 1) < 0.01
prefactor = errors[12] * np.exp(c * 12)
target = 1e-6
needed_length = np.log(prefactor / target) / c
achieved = np.linalg.norm(newton(p_ref, needed_length)[0] - p_ref)
assert abs(achieved / target - 1) < 0.05

# Saturation of J and linear growth of the variation of H.
var20 = shoot(p_ref, 20)[1]
saturation = np.max(np.abs(var20[[0, 2]] - j_limit))
assert saturation < 1e-3
h_slope = (var_ref[4] - var20[4]) / 10
assert np.max(np.abs(h_slope + 2 * j_limit[0])) < 1e-3
assert abs(np.linalg.det(j_limit)) > 1e-2


def quadratic_constant(length, angle):
    """Measure new miss / old miss squared in actual Newton steps."""
    root = roots[length]
    jac = shoot(root, length)[1][[0, 2]]
    miss = 1e-4 * np.exp(1j * angle)
    offset = np.linalg.solve(jac, [miss.real, miss.imag])
    total = 0
    for sign in (1, -1):  # opposite starts cancel the cubic error
        p = root + sign * offset
        new = jac @ (p + newton_step(p, length)[0] - root)
        total += new[0] + 1j * new[1]
    return total / (2 * miss**2)


growth = []
for angle in (0.0, 1.0):
    k16 = quadratic_constant(16, angle)
    k24 = quadratic_constant(24, angle)
    slope = (k24 - k16) / 8
    growth.append((angle, k16, k24, slope))
    assert abs(slope * c - 1) < 0.03


def point_with_miss(miss):
    return p_ref + np.linalg.solve(j_limit, [miss, 0.0])


def singular_miss(length):
    """First zero of det J on the negative real far-field axis."""
    def determinant(scaled):
        var = shoot(point_with_miss(scaled * c / length), length)[1]
        return np.linalg.det(var[[0, 2]]) / np.linalg.det(j_limit)

    right = -0.1
    assert determinant(right) > 0
    while right > -0.9:
        left = right - 0.05
        if determinant(left) < 0:
            return brentq(determinant, left, right, xtol=1e-9) * c / length
        right = left
    raise AssertionError("no singular point found")


folds = {q: singular_miss(q) for q in (40, 80, 160)}
fold_slope_1 = (c / abs(folds[80]) - c / abs(folds[40])) / 40
fold_slope_2 = (c / abs(folds[160]) - c / abs(folds[80])) / 80
assert abs(fold_slope_1 / 2 - 1) < 0.05
assert abs(fold_slope_2 / 2 - 1) < 0.02

# The Newton step changes direction across the singular point.
directions = []
for factor in (0.8, 1.2):
    p = point_with_miss(factor * folds[40])
    directions.append((j_limit @ newton_step(p, 40)[0])[0])
assert directions[0] > 0 and directions[1] < 0

# Worked example: atomic units inside, eV and angstrom outside.
omega_ev = 5e-14
nu_ev_a2 = 10.0
hartree_ev = const.value("Hartree energy in eV")
bohr_a = const.value("Bohr radius") * 1e10
omega_au = omega_ev / hartree_ev
nu_au = nu_ev_a2 / (hartree_ev * bohr_a**2)
viscous_a = np.sqrt(nu_au / omega_au) * bohr_a
speed_ev_a = c * np.sqrt(nu_au * omega_au) * hartree_ev * bohr_a
hbar_ev_s = const.hbar / const.e
omega_si = omega_ev / hbar_ev_s
nu_si = nu_ev_a2 * 1e-20 / hbar_ev_s
speed_si = speed_ev_a * 1e-10 / hbar_ev_s
assert abs(viscous_a * 1e-10 / np.sqrt(nu_si / omega_si) - 1) < 1e-8
assert abs(speed_si / (c * np.sqrt(nu_si * omega_si)) - 1) < 1e-8
profile = trajectory(p_ref, 30, dense=True).sol
x_one_percent = brentq(lambda x: profile(x)[2] - 0.01, 1, 15)
thickness_a = x_one_percent * viscous_a

print("Quantities without a unit are dimensionless")
print("Newton history at L = 4: F'(0), G'(0), residual norm")
for number, (p, size) in enumerate(first_history):
    print(f"  {number}: {p[0]:.8f} {p[1]:.8f} {size:.2e}")
print("Roots: L, F'(0), G'(0), distance from L = 30 root")
for q in (4, 8, 12, 16, 20):
    print(f"  {q}: {roots[q][0]:.8f} {roots[q][1]:.8f} {errors[q]:.2e}")
print(f"Reference L = 30: {p_ref[0]:.8f} {p_ref[1]:.8f}")
print(f"c = -H(30): {c:.8f}")
print(f"Largest Jacobian finite-difference gap: {jac_error:.1e}")
print(f"Largest collocation gap at L = 12: {colloc_error:.1e}")
print(f"dp/dL at L = 8: {dp_dl[0]:.5e} {dp_dl[1]:.5e}")
print(f"Same from neighbouring roots: {dp_fd[0]:.5e} {dp_fd[1]:.5e}")
print(f"Measured truncation decay rate: {rate:.5f}")
print(f"Truncation prefactor: {prefactor:.4f}")
print(f"L predicted for error {target:.0e}: {needed_length:.3f}")
print(f"Error found at that L: {achieved:.3e}")
print(f"Limiting J, F row: {j_limit[0,0]:.5f} {j_limit[0,1]:.5f}")
print(f"Limiting J, G row: {j_limit[1,0]:.5f} {j_limit[1,1]:.5f}")
print(f"Limiting det J: {np.linalg.det(j_limit):.5f}")
print(f"Condition number of limiting J: {np.linalg.cond(j_limit):.4f}")
print(f"Largest change of J from L = 20 to 30: {saturation:.1e}")
print(f"Growth of dH/dp per L: {h_slope[0]:.5f} {h_slope[1]:.5f}")
print(f"Predicted quadratic-constant slope 1/c: {1/c:.5f}")
for angle, k16, k24, slope in growth:
    print(f"Miss angle {angle:.1f} rad: K(16) = {k16:.4f}")
    print(f"  K(24) = {k24:.4f}, slope = {slope:.5f}")
print("Singular J: L, far-field miss, miss times L/c")
for q, miss in folds.items():
    print(f"  {q}: {miss:.6f} {miss*q/c:.5f}")
print(f"Slope of c/|miss|, L 40-80: {fold_slope_1:.5f}")
print(f"Slope of c/|miss|, L 80-160: {fold_slope_2:.5f}")
print(f"Newton miss change at 0.8 singular miss: {directions[0]:.5f}")
print(f"Newton miss change at 1.2 singular miss: {directions[1]:.5f}")
print(f"Input hbar Omega: {omega_ev:.1e} eV")
print(f"Input hbar nu: {nu_ev_a2:.1f} eV angstrom^2")
print(f"Viscous length: {viscous_a:.5e} angstrom")
print(f"Scaled height where G = 0.01: {x_one_percent:.5f}")
print(f"One-percent swirl height: {thickness_a:.5e} angstrom")
print(f"  converted: {thickness_a*1e-7:.4f} mm")
print(f"hbar times inflow speed: {speed_ev_a:.5e} eV angstrom")
print(f"  inflow speed converted: {speed_si:.5f} m/s")
print("done: every assertion held")
```

Output:

```
Quantities without a unit are dimensionless
Newton history at L = 4: F'(0), G'(0), residual norm
  0: 0.50000000 -0.60000000 6.36e-02
  1: 0.50290047 -0.61411988 3.85e-03
  2: 0.50350524 -0.61395608 6.94e-06
  3: 0.50350572 -0.61395756 4.08e-11
Roots: L, F'(0), G'(0), distance from L = 30 root
  4: 0.50350572 -0.61395756 7.01e-03
  8: 0.51011626 -0.61584928 1.37e-04
  12: 0.51022941 -0.61591991 3.84e-06
  16: 0.51023253 -0.61592195 1.11e-07
  20: 0.51023262 -0.61592201 3.23e-09
Reference L = 30: 0.51023262 -0.61592201
c = -H(30): 0.88447411
Largest Jacobian finite-difference gap: 4.4e-07
Largest collocation gap at L = 12: 2.8e-12
dp/dL at L = 8: 1.07150e-04 -6.44199e-05
Same from neighbouring roots: 1.07157e-04 -6.44233e-05
Measured truncation decay rate: 0.88515
Truncation prefactor: 0.1561
L predicted for error 1e-06: 13.520
Error found at that L: 9.981e-07
Limiting J, F row: 2.97206 -6.29324
Limiting J, G row: 9.18869 -0.08578
Limiting det J: 57.57169
Condition number of limiting J: 1.7300
Largest change of J from L = 20 to 30: 5.4e-05
Growth of dH/dp per L: -5.94413 12.58647
Predicted quadratic-constant slope 1/c: 1.13062
Miss angle 0.0 rad: K(16) = 8.3795-3.9329j
  K(24) = 17.4052-3.9558j, slope = 1.12821-0.00287j
Miss angle 1.0 rad: K(16) = 9.5699+1.0047j
  K(24) = 18.6038+1.0108j, slope = 1.12924+0.00075j
Singular J: L, far-field miss, miss times L/c
  40: -0.011487 -0.51952
  80: -0.005627 -0.50895
  160: -0.002788 -0.50434
Slope of c/|miss|, L 40-80: 2.00483
Slope of c/|miss|, L 80-160: 2.00075
Newton miss change at 0.8 singular miss: 0.02483
Newton miss change at 1.2 singular miss: -0.02227
Input hbar Omega: 5.0e-14 eV
Input hbar nu: 10.0 eV angstrom^2
Viscous length: 1.41421e+07 angstrom
Scaled height where G = 0.01: 5.41487
One-percent swirl height: 7.65778e+07 angstrom
  converted: 7.6578 mm
hbar times inflow speed: 6.25418e-07 eV angstrom
  inflow speed converted: 0.09502 m/s
done: every assertion held
```
